**Kramers doublets of a 2P term in an electric field**

With an odd number of electrons and a Hamiltonian that respects time reversal $T$, every level has even degeneracy. For a 2P term, $e_i$ are the principal orbital energies, $\lambda$ is the spin-orbit constant, and the doublet energies are the eigenvalues of $M_{ij}=(e_i+\lambda/2)\delta_{ij}-\lambda/2$. The program builds the six-state Hamiltonian from ladder operators and asserts that its spectrum agrees with this matrix for 200 random field tensors and both signs of $\lambda$. It also asserts the ordering of the roots, the cubic equation, the third-order size of the strong-field remainder, and the $g$ values obtained from magnetic splittings. For $e=(-3000,500,2500)\ \mathrm{cm^{-1}}$ and $\lambda=400\ \mathrm{cm^{-1}}$ the output shows doublets at $-3019.5$, $493.8$ and $2525.6\ \mathrm{cm^{-1}}$. In a three-orbital model with repulsion, one, three and five electrons give only doublets, while two and four give only single levels. A simpler repulsion, made of occupation products alone, leaves three pairs among the two-electron levels, so an even electron number does not guarantee single levels.

## Numerical verification

```python
"""Kramers' theorem and the 2P term in an electric (crystal) field.

Result under test: with T-even H and an odd electron number every level has
even degeneracy. For 2P, H = sum_i e_i (1 - L_i^2) + lam L.S gives three
doublets, the eigenvalues of M_ij = (e_i + lam/2) delta_ij - lam/2.
e_i: principal orbital energies, lam: spin-orbit constant (both cm^-1),
L, S: dimensionless angular momenta, T: time reversal = U K,
K: complex conjugation, g_s: magnitude of the electron spin g factor.
"""
import numpy as np
from scipy.linalg import expm
from scipy import constants as const

rng = np.random.default_rng(12)
mu_b = const.value('Bohr magneton') / (const.h * const.c) / 100.0
g_s = abs(const.value('electron g factor'))
cm_to_mev = const.h * const.c * 100.0 / const.e * 1000.0


def angular_momentum(j):
    """Matrices J_x, J_y, J_z from the ladder operators, m descending."""
    m = np.arange(j, -j - 1, -1)
    plus = np.diag(np.sqrt(j * (j + 1) - m[1:] * (m[1:] + 1)), 1)
    return [(plus + plus.T) / 2, (plus - plus.T) / 2j, np.diag(m)]


L = [np.kron(a, np.eye(2)).astype(complex) for a in angular_momentum(1)]
S = [np.kron(np.eye(3), a).astype(complex) for a in angular_momentum(0.5)]
LS = sum(a @ b for a, b in zip(L, S))


def field_operator(Q):
    """Electric field on L = 1 for a real symmetric tensor Q."""
    V = np.trace(Q) * np.eye(6, dtype=complex)
    for a in range(3):
        for b in range(3):
            V -= Q[a, b] * (L[a] @ L[b] + L[b] @ L[a]) / 2
    return V


def block(e, lam):
    return np.diag(np.asarray(e) + lam / 2) - lam / 2 * np.ones((3, 3))


def degeneracies(H, tol=1e-7):
    E = np.linalg.eigvalsh(H)
    cuts = np.flatnonzero(np.diff(E) > tol) + 1
    return [len(part) for part in np.split(E, cuts)]


# Time reversal in the 2P space
U = expm(-1j * np.pi * (L[1] + S[1]))
assert np.allclose(U @ U.conj(), -np.eye(6))
for A in L + S:
    assert np.allclose(U @ A.conj() @ U.conj().T, -A)

# A T-even operator never couples psi to T psi; a magnetic one can
W = field_operator(np.diag([700.0, -200.0, 100.0]))
coupling = rng.normal(size=(3, 3)) * 300
for a in range(3):
    for b in range(3):
        W = W + coupling[a, b] * L[a] @ S[b]
even_max, odd_max = 0.0, 0.0
for _ in range(100):
    psi = rng.normal(size=6) + 1j * rng.normal(size=6)
    psi /= np.linalg.norm(psi)
    partner = U @ psi.conj()
    assert abs(np.vdot(partner, psi)) < 1e-12
    even_max = max(even_max, abs(np.vdot(partner, W @ psi)))
    odd_max = max(odd_max, abs(np.vdot(partner, S[0] @ psi)))
    diff = np.vdot(partner, W @ partner) - np.vdot(psi, W @ psi)
    assert abs(diff) < 1e-9
assert even_max < 1e-9 and odd_max > 0.1
assert degeneracies(W) == [2, 2, 2]

# Random field tensors: full six-state spectrum against the 3x3 block
for _ in range(200):
    Q = rng.normal(size=(3, 3)) * 1000
    Q = (Q + Q.T) / 2
    lam_r = rng.choice([-1, 1]) * rng.uniform(50, 2000)
    E6 = np.linalg.eigvalsh(field_operator(Q) + lam_r * LS)
    e_r = np.linalg.eigvalsh(Q)
    E3 = np.linalg.eigvalsh(block(e_r, lam_r))
    assert np.allclose(E6, np.repeat(E3, 2), atol=1e-8)
    d = e_r + lam_r / 2
    low, high = (E6[::2], d) if lam_r > 0 else (d, E6[::2])
    assert np.all(low < high) and np.all(high[:-1] < low[1:])

# Worked example
e = np.array([-3000.0, 500.0, 2500.0])
lam = 400.0
V = field_operator(np.diag(e))
H = V + lam * LS
E6 = np.linalg.eigvalsh(H)
E = E6.reshape(3, 2).mean(axis=1)
pair_gap = np.max(E6[1::2] - E6[::2])
assert pair_gap < 1e-8
pair_sum = e[0] * e[1] + e[0] * e[2] + e[1] * e[2]
cubic = [1, 0, pair_sum - 0.75 * lam**2, -np.prod(e) + lam**3 / 4]
roots = np.sort(np.roots(cubic).real)
assert np.allclose(E, roots, atol=1e-7)


def strong_field(lam_value):
    return np.array([e[i] + lam_value**2 / 4 * sum(
        1 / (e[i] - e[j]) for j in range(3) if j != i) for i in range(3)])


def strong_error(lam_value):
    exact = np.linalg.eigvalsh(V + lam_value * LS)[::2]
    return exact - strong_field(lam_value)


ratio = strong_error(40.0) / strong_error(20.0)
assert np.all(abs(ratio - 8) < 0.5)  # remainder is of third order in lam

# Conditions for three distinct doublets
axial = field_operator(np.diag([-1000.0, -1000.0, 2000.0]))
cases = [('no field, lam = 400', lam * LS, [2, 4]),
         ('axial field, lam = 0', axial, [4, 2]),
         ('axial field, lam = 400', axial + lam * LS, [2, 2, 2]),
         ('axial field, lam = -400', axial - lam * LS, [2, 2, 2]),
         ('example field, lam = 0', V, [2, 2, 2]),
         ('example field, lam = 400', H, [2, 2, 2])]
for name, matrix, expected in cases:
    assert degeneracies(matrix) == expected, name

# Magnetic splitting and g values
d = e + lam / 2
c = np.array([1 / (d - energy) for energy in E])
c /= np.linalg.norm(c, axis=1)[:, None]
g = np.zeros((3, 3))
for k in range(3):
    i, j = [n for n in range(3) if n != k]
    g[:, k] = abs(4 * c[:, i] * c[:, j] + g_s * (2 * c[:, k]**2 - 1))


def magnetic_levels(direction, B=1.0):
    HZ = sum(n * (a + g_s * b) for n, a, b in zip(direction, L, S))
    return np.linalg.eigvalsh(H + mu_b * B * HZ)


split = np.zeros((3, 3))
for k in range(3):
    EB = magnetic_levels(np.eye(3)[k])
    split[:, k] = EB[1::2] - EB[::2]
# Tolerance covers the cubic term in B, of relative size (mu_B B/gap)^2
assert np.allclose(split / mu_b, g, atol=1e-5)
n = np.array([1.0, 2.0, 2.0]) / 3
EB = magnetic_levels(n)
oblique = EB[1::2] - EB[::2]
assert np.allclose(oblique, mu_b * np.sqrt(g**2 @ n**2), atol=1e-5)
assert np.min(np.diff(EB)) > 1e-3

# Interacting electrons in three orbitals without spatial symmetry
modes = 6
lower = np.array([[0.0, 1.0], [0.0, 0.0]])
sign = np.diag([1.0, -1.0])
ann = []
for p in range(modes):
    op = np.eye(1)
    for q in range(modes):
        op = np.kron(op, sign if q < p else lower if q == p else np.eye(2))
    ann.append(op)


def one_body(h):
    return sum(h[p, q] * ann[p].T @ ann[q]
               for p in range(modes) for q in range(modes))


pauli = [2 * a for a in angular_momentum(0.5)]
A = rng.normal(size=(3, 3))
h = np.kron(A + A.T, np.eye(2)).astype(complex)
for s in pauli:
    B = rng.normal(size=(3, 3))
    h += np.kron(0.5j * (B - B.T), s)
dens = [ann[2*i].T @ ann[2*i] + ann[2*i+1].T @ ann[2*i+1] for i in range(3)]
H_density = one_body(h)
for i in range(3):
    for j in range(i, 3):
        H_density = H_density + rng.uniform(0.5, 2.0) * dens[i] @ dens[j]
# Squares of real spin-free one-electron operators add exchange and pair
# transfer between orbitals, as a general Coulomb repulsion does.
HF = H_density.copy()
for _ in range(3):
    X = rng.normal(size=(3, 3))
    charge = one_body(np.kron((X + X.T) / 2, np.eye(2)))
    HF = HF + 0.3 * charge @ charge
number = np.rint(np.diag(sum(dens))).astype(int)
UF = expm(-1j * np.pi * one_body(np.kron(np.eye(3), pauli[1] / 2)))
assert np.allclose(UF @ UF.conj(), np.diag((-1.0)**number))
for matrix in (H_density, HF):
    assert np.allclose(UF @ matrix.conj() @ UF.conj().T, matrix)


def sector_degeneracies(matrix, N):
    idx = np.flatnonzero(number == N)
    return degeneracies(matrix[np.ix_(idx, idx)], tol=1e-8)


counts = []
for N in range(1, 6):
    degs = sector_degeneracies(HF, N)
    assert set(degs) == ({2} if N % 2 else {1})
    counts.append((N, sum(degs), len(degs), max(degs)))

# With occupation products alone, separate spin rotations in the orbitals
# leave one conserved spin component; its values +1 and -1 are paired by T.
hidden = sector_degeneracies(H_density, 2)
assert sorted(hidden) == [1] * 9 + [2] * 3
for N in (1, 3, 5):
    assert all(x % 2 == 0 for x in sector_degeneracies(H_density, N))

# Output
print('2P example: e_x, e_y, e_z =', e, 'cm^-1; lam =', lam, 'cm^-1')
print('Doublet energies (cm^-1):', np.round(E, 3))
print('Roots of the cubic (cm^-1):', np.round(roots, 3))
print('d_i = e_i + lam/2 (cm^-1):', d)
print('Strong-field formula (cm^-1):', np.round(strong_field(lam), 3))
print('Exact minus strong-field (cm^-1):', np.round(strong_error(lam), 3))
print('Error ratio, lam = 40 to lam = 20:', np.round(ratio, 3))
print('Gaps between doublets (cm^-1):', np.round(np.diff(E), 3))
print('Gaps between doublets (meV):', np.round(np.diff(E) * cm_to_mev, 3))
print(f'Largest gap inside a doublet: {pair_gap:.1e} cm^-1 (rounding)')
print('Distortion scale and its three doublet energies (cm^-1):')
for scale in (0.0, 0.1, 1.0, 10.0):
    Es = np.linalg.eigvalsh(scale * V + lam * LS)
    assert np.max(Es[1::2] - Es[::2]) < 1e-7
    print(f'  {scale:4.1f}:', ' '.join(f'{x:11.3f}' for x in Es[::2]))
print('Degeneracies, lowest level first (lam in cm^-1):')
for name, matrix, _ in cases:
    print(f'  {name}:', degeneracies(matrix))
print('Axial field above: e = (-1000, -1000, 2000) cm^-1')
print(f'Bohr magneton: {mu_b:.6f} cm^-1/T; g_s = {g_s:.6f}')
print('Doublet: weights c_x^2 c_y^2 c_z^2 | |g_x| |g_y| |g_z|')
for r in range(3):
    print(f'  {r + 1}:', ' '.join(f'{x:.5f}' for x in c[r]**2), '|',
          ' '.join(f'{x:.4f}' for x in g[r]))
print('Splitting at 1 T along x, y, z (cm^-1):')
for r in range(3):
    print(f'  doublet {r + 1}:', ' '.join(f'{x:.4f}' for x in split[r]))
print('Splitting at 1 T along (1,2,2)/3 (cm^-1):', np.round(oblique, 4))
print(f'Largest |<T psi|W|psi>|, W electric: {even_max:.1e} cm^-1')
print(f'Largest |<T psi|S_x|psi>|: {odd_max:.3f} (dimensionless)')
print('Three-orbital model: electrons, states, levels, degeneracy')
for row in counts:
    print('  %d %3d %3d %2d' % row)
print('Two electrons, occupation-product repulsion only:',
      hidden.count(1), 'single levels,', hidden.count(2), 'pairs')
print('all tests passed')
```

Running it gives:

```
2P example: e_x, e_y, e_z = [-3000.   500.  2500.] cm^-1; lam = 400.0 cm^-1
Doublet energies (cm^-1): [-3019.476   493.828  2525.648]
Roots of the cubic (cm^-1): [-3019.476   493.828  2525.648]
d_i = e_i + lam/2 (cm^-1): [-2800.   700.  2700.]
Strong-field formula (cm^-1): [-3018.701   491.429  2527.273]
Exact minus strong-field (cm^-1): [-0.775  2.4   -1.625]
Error ratio, lam = 40 to lam = 20: [7.977 8.027 8.056]
Gaps between doublets (cm^-1): [3513.304 2031.82 ]
Gaps between doublets (meV): [435.594 251.914]
Largest gap inside a doublet: 0.0e+00 cm^-1 (rounding)
Distortion scale and its three doublet energies (cm^-1):
   0.0:    -400.000     200.000     200.000
   0.1:    -487.837     106.037     381.800
   1.0:   -3019.476     493.828    2525.648
  10.0:  -30001.878    4999.166   25002.713
Degeneracies, lowest level first (lam in cm^-1):
  no field, lam = 400: [2, 4]
  axial field, lam = 0: [4, 2]
  axial field, lam = 400: [2, 2, 2]
  axial field, lam = -400: [2, 2, 2]
  example field, lam = 0: [2, 2, 2]
  example field, lam = 400: [2, 2, 2]
Axial field above: e = (-1000, -1000, 2000) cm^-1
Bohr magneton: 0.466864 cm^-1/T; g_s = 2.002319
Doublet: weights c_x^2 c_y^2 c_z^2 | |g_x| |g_y| |g_z|
  1: 0.99507 0.00346 0.00147 | 1.9916 1.8357 1.7616
  2: 0.00387 0.98751 0.00862 | 1.6177 1.9292 2.2150
  3: 0.00106 0.00903 0.98991 | 2.3762 2.0958 1.9743
Splitting at 1 T along x, y, z (cm^-1):
  doublet 1: 0.9298 0.8570 0.8224
  doublet 2: 0.7552 0.9007 1.0341
  doublet 3: 1.1094 0.9785 0.9217
Splitting at 1 T along (1,2,2)/3 (cm^-1): [0.8504 0.9483 0.9695]
Largest |<T psi|W|psi>|, W electric: 1.4e-13 cm^-1
Largest |<T psi|S_x|psi>|: 0.467 (dimensionless)
Three-orbital model: electrons, states, levels, degeneracy
  1   6   3  2
  2  15  15  1
  3  20  10  2
  4  15  15  1
  5   6   3  2
Two electrons, occupation-product repulsion only: 9 single levels, 3 pairs
all tests passed
```
